# Debye's capture radius for oppositely charged diffusing defects: a numerical check

```python
# Result under test: oppositely charged defects that diffuse in the unscreened
# potential V = -kT*rc/r and react at contact distance a have the steady rate
# coefficient k = 4*pi*D*R, with Debye's radius R = rc/(1 - exp(-rc/a)).
# rc: Onsager radius, D: sum of both diffusion coefficients, c: concentration
# around a sink, psi = c*exp(-rc/r). Negative rc means repulsion.
# Example: H+ captured by Mg- in lightly doped p-type GaN (rough inputs).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu


def debye_radius(rc, a):
    return rc / -np.expm1(-rc / a)


def profile(r, rc, a):
    return np.expm1(rc / r - rc / a) / np.expm1(-rc / a)


# --- Two moving particles reduce to one relative coordinate with D1 + D2 ---
xyz = sp.symbols("x1 y1 z1 x2 y2 z2", real=True)
s = sp.symbols("s", positive=True)
D1, D2, rc_sym = sp.Rational(7, 10), sp.Rational(19, 10), sp.Rational(3, 2)
separation = sp.sqrt(sum((xyz[i] - xyz[i + 3])**2 for i in range(3)))
trial = sp.exp(-s) * (1 + s**2)
f_pair = trial.subs(s, separation)
v_pair = -rc_sym / separation
two_body = sum((D1 if i < 3 else D2)
               * sp.diff(sp.diff(f_pair, q) + f_pair * sp.diff(v_pair, q), q)
               for i, q in enumerate(xyz))
radial = (D1 + D2) * sp.diff(
    s**2 * (sp.diff(trial, s) + trial * sp.diff(-rc_sym / s, s)), s) / s**2
point = dict(zip(xyz, [0.3, -0.8, 1.1, -0.5, 0.4, 0.2]))
left = float(two_body.subs(point).evalf())
right = float(radial.subs(s, separation.subs(point)).evalf())
assert abs(left - right) < 1e-9 * max(1, abs(right))


# --- Radial equation integrated outward from the contact sphere ---
def solve_outward(rc, a, h=None):
    """Return R and c(2a)/c_inf; h = a^2*kappa/D, None for a perfect sink."""
    if h is None:
        start, flux = [0.0, 1.0], a**2
    else:
        start, flux = [1.0, (h - rc) / a**2], h
    sol = solve_ivp(lambda r, y: [y[1], -(2 / r + rc / r**2) * y[1]],
                    (a, 1e4 * a), start, method="DOP853",
                    rtol=1e-10, atol=1e-14, t_eval=[2 * a, 1e4 * a])
    assert sol.success
    c_inf = sol.y[0, -1] + sol.t[-1] * sol.y[1, -1]
    return flux / c_inf, sol.y[0, 0] / c_inf


ode_error = 0.0
for rc_test in (5.0, 2.0, 0.01, -3.0):
    R_ode, c_ode = solve_outward(rc_test, 1.0)
    R_formula = debye_radius(rc_test, 1.0)
    resistance = quad(lambda r: np.exp(-rc_test / r) / r**2, 1, np.inf)[0]
    ode_error = max(ode_error, abs(R_ode / R_formula - 1))
    assert abs(R_ode / R_formula - 1) < 1e-5
    assert abs(1 / resistance / R_formula - 1) < 1e-6
    assert abs(c_ode - profile(2.0, rc_test, 1.0)) < 1e-5
for rc_test, h_test in ((3.0, 0.2), (5.0, 0.05), (-1.0, 2.0)):
    R_ode = solve_outward(rc_test, 1.0, h_test)[0]
    R_series = 1 / (1 / debye_radius(rc_test, 1.0) + np.exp(-rc_test) / h_test)
    assert abs(R_ode / R_series - 1) < 1e-5


# --- Time-dependent capture: late excess over the steady rate (a = D = 1) ---
def late_excess(rc, t_end):
    """Relative excess rate for a uniform and for a Boltzmann start."""
    r = np.geomspace(1.0, 16 * np.sqrt(t_end), 1500)
    g = r[:-1] * r[1:] * np.exp(rc / np.sqrt(r[:-1] * r[1:])) / np.diff(r)
    faces = np.sqrt(r[:-1] * r[1:])
    capacity = np.diff(faces**3) / 3 * np.exp(rc / r[1:-1])
    psi = np.column_stack([np.exp(-rc / r), np.ones_like(r)])
    psi[0] = 0.0
    t = 0.0
    while t < t_end:
        dt = min(1e-3 + 0.01 * t, t_end - t)
        band = np.zeros((3, len(r) - 2))
        band[0, 1:] = -g[1:-1]
        band[1] = capacity / dt + g[:-1] + g[1:]
        band[2, :-1] = -g[1:-1]
        rhs = capacity[:, None] / dt * psi[1:-1]
        rhs[-1] += g[-1] * psi[-1]
        psi[1:-1] = solve_banded((1, 1), band, rhs)
        t = t_end if dt == t_end - t else t + dt
    return g[0] * psi[1] / debye_radius(rc, 1.0) - 1


rc_test, t_test = 1.0, 1e6 / np.pi
R_test = debye_radius(rc_test, 1.0)
excess = late_excess(rc_test, t_test)
predicted = np.array([R_test - rc_test, R_test]) / np.sqrt(np.pi * t_test)
# generous tolerance for the next asymptotic term and the time-step error
assert np.all(np.abs(excess / predicted - 1) < 0.08)


# --- Hopping on a simple cubic network with Coulomb-biased rates ---
# The energy change is split equally between forward and backward hops;
# the resulting R depends on this rule.
def lattice_radius(rc, d, n=12):
    axis = np.arange(-n, n + 1)
    X, Y, Z = np.meshgrid(axis, axis, axis, indexing="ij")
    r = d * np.sqrt(X**2 + Y**2 + Z**2).ravel()
    r[r == 0] = d                      # the centre belongs to the sink
    sink = r < 1.01 * d
    outer = (np.maximum(np.maximum(abs(X), abs(Y)), abs(Z)) == n).ravel()
    free = ~(sink | outer)
    ids = np.arange(r.size).reshape(X.shape)
    i = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel(),
                        ids[:, :, :-1].ravel()])
    j = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel(),
                        ids[:, :, 1:].ravel()])
    g = d * np.exp(rc / 2 * (1 / r[i] + 1 / r[j]))
    A = coo_matrix((g, (i, j)), shape=(r.size, r.size)).tocsr()
    A = A + A.T
    L = (diags(np.asarray(A.sum(axis=1)).ravel()) - A).tocsr()
    # outer values: psi = 1 - R*(1 - exp(-rc/r))/rc, linear in the unknown R
    edge = np.column_stack([np.ones(outer.sum()),
                            -np.expm1(-rc / r[outer]) / rc])
    lu = splu(L[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
              diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    psi = lu.solve(-(L[free][:, outer] @ edge))
    J_one, J_tail = -(L[sink][:, free] @ psi).sum(axis=0)
    return J_one / (4 * np.pi + J_tail)


# --- Worked example: rough typical inputs; lengths in nm, densities in cm^-3
T, eps_r, a, hop = 450.0, 9.8, 0.3, 0.3
eps_perp, eps_par = 9.5, 10.4
N_Mg, N_heavy = 1e16, 1e19
D_pre, E_mig = 1e-3, 0.7               # cm^2/s, eV
E_acc, m_hole = 0.2, 1.5               # eV, free-electron masses
E_bind, N_site = 0.7, 4.4e22           # eV, cm^-3
V_bi = 3.0                             # V
e, eps0 = const.e, const.epsilon_0
kT = const.k * T / e                   # eV


def onsager_nm(eps):
    return e / (4 * np.pi * eps0 * eps * kT) * 1e9


rc = onsager_nm(eps_r)
R = debye_radius(rc, a)
D = D_pre * np.exp(-E_mig / kT)
mobility = D / kT
k_rate = 4 * np.pi * D * R * 1e-7
k_langevin = e * mobility / (eps0 * eps_r * 1e-2)
assert abs(k_langevin / k_rate - 1) < 2 * np.exp(-rc / a) + 1e-9

N_v = 2 * (2 * np.pi * m_hole * const.m_e * const.k * T
           / const.h**2)**1.5 * 1e-6


def holes(N):
    K = N_v / 4 * np.exp(-E_acc / kT)
    return 2 * K * N / (K + np.sqrt(K**2 + 4 * K * N))


def debye_length_nm(p):
    return np.sqrt(eps0 * eps_r * kT / (e * p * 1e6)) * 1e9


def screened_radius(lam):
    def integrand(u):
        return np.exp(-rc * u * np.exp(-1 / (lam * u)))
    cuts = [0.0] + sorted([min(1 / lam, 0.5 / a), 1 / rc]) + [1 / a]
    return 1 / sum(quad(integrand, lo, hi, limit=200)[0]
                   for lo, hi in zip(cuts[:-1], cuts[1:]))


p_light, p_heavy = holes(N_Mg), holes(N_heavy)
lam_light, lam_heavy = debye_length_nm(p_light), debye_length_nm(p_heavy)
R_light, R_heavy = screened_radius(lam_light), screened_radius(lam_heavy)
assert abs(screened_radius(1e6) / R - 1) < 1e-4
assert R_heavy < R_light < R
tau = 1 / (k_rate * p_light)           # ionized Mg equals p without compensation

R_lattice = lattice_radius(rc, hop)
assert abs(R_lattice / R - 1) < 0.05   # finite hop length

r_hop = np.sqrt(rc * hop)              # local slope times hop length equals kT here
share = quad(lambda r: np.exp(-rc / r) / r**2, a, r_hop)[0] * R
share_formula = ((np.exp(-rc / r_hop) - np.exp(-rc / a))
                 / (1 - np.exp(-rc / a)))
assert abs(share - share_formula) < 1e-8
r_half = rc / np.log(2)
outside = quad(lambda u: np.exp(-rc * u), 0, 1 / r_half)[0] * R
assert abs(outside - 0.5) < 1e-4

# contact velocity kappa = (D/hop)*exp(-E/kT): barrier that halves the rate
E_half = kT * (rc / a - np.log(R * hop / a**2))
release_ratio = N_site * np.exp(-E_bind / kT) / p_light
settle = (R * 1e-7)**2 / D
overlap = 4 * np.pi / 3 * (R * 1e-7)**3 * p_light
field_scale = kT / (rc * 1e-7) * 1e-6
field_junction = np.sqrt(2 * e * N_Mg * 1e6 * V_bi / (eps0 * eps_r)) * 1e-8

print(f"Largest relative error of R, ODE against formula: {ode_error:.1e}")
print(f"Transient test, a=D=rc=1: R = {R_test:.4f}, t = {t_test:.3e}")
print(f"  uniform start: excess {excess[0]:.3e}, law {predicted[0]:.3e}")
print(f"  Boltzmann start: excess {excess[1]:.3e}, law {predicted[1]:.3e}")
for x in (0.1, 1.0, 3.0, 10.0):
    print(f"rc/a = {x:4.1f}: R/a attract {debye_radius(x, 1.0):.4f}, "
          f"repel {debye_radius(-x, 1.0):.3e}")
print(f"Inputs: T = {T:.0f} K, eps_r = {eps_r}, a = {a} nm, hop = {hop} nm")
print(f"Inputs: Mg density {N_Mg:.0e} cm^-3, heavy layer {N_heavy:.0e} cm^-3")
print(f"Inputs: D prefactor {D_pre:.0e} cm^2/s, migration {E_mig} eV")
print(f"Inputs: acceptor level {E_acc} eV, hole mass {m_hole} m_e")
print(f"Inputs: H binding {E_bind} eV, H site density {N_site:.1e} cm^-3")
print(f"Thermal energy kT = {kT:.5f} eV")
print(f"Onsager radius rc = {rc:.4f} nm")
print(f"rc/a = {rc / a:.3f}, exp(-rc/a) = {np.exp(-rc / a):.3e}")
print(f"Debye capture radius R = {R:.4f} nm, R/a = {R / a:.2f}")
for a_alt in (0.2, 0.6, 1.0):
    print(f"  R for a = {a_alt} nm: {debye_radius(rc, a_alt):.4f} nm")
print(f"c/c_inf at r = 0.35 nm: {profile(0.35, rc, a):.4f}")
print(f"c/c_inf at r = 0.60 nm: {profile(0.60, rc, a):.6f}")
print(f"Half of the resistance lies beyond r = {r_half:.3f} nm")
print(f"Diffusion coefficient D = {D:.3e} cm^2/s")
print(f"Mobility = {mobility:.3e} cm^2/Vs")
print(f"Rate coefficient k = {k_rate:.3e} cm^3/s")
print(f"Langevin value e*mobility/eps = {k_langevin:.3e} cm^3/s")
print(f"Valence-band density of states = {N_v:.2e} cm^-3")
print(f"Ionized Mg = holes = {p_light:.3e} cm^-3 ({p_light / N_Mg:.1%})")
print(f"Capture time = {tau:.3f} s")
print(f"Screening length, light layer = {lam_light:.1f} nm")
print(f"  screened R = {R_light:.3f} nm, change {R_light / R - 1:+.1%}")
print(f"Heavy layer: holes {p_heavy:.2e} cm^-3, length {lam_heavy:.2f} nm")
print(f"  hole-screened R = {R_heavy:.3f} nm, change {R_heavy / R - 1:+.1%}")
eps_plane = np.sqrt(eps_perp * eps_par)
print(f"Anisotropy inputs: eps_perp = {eps_perp}, eps_par = {eps_par}")
print(f"  potential permittivity: axis {eps_perp}, plane {eps_plane:.2f}")
print(f"  bounds on R: {debye_radius(onsager_nm(eps_plane), a):.3f} to "
      f"{debye_radius(onsager_nm(eps_perp), a):.3f} nm")
print(f"Hopping network R = {R_lattice:.4f} nm, {R_lattice / R - 1:+.2%}")
print(f"Local slope times hop length equals kT at r = {r_hop:.3f} nm")
print(f"  resistance share inside that radius = {share:.2%}")
print(f"Extra contact barrier that halves the rate = {E_half:.3f} eV")
print(f"Release rate / capture rate = {release_ratio:.3f}")
print(f"Settling time R^2/D = {settle:.2e} s")
print(f"Volume fraction of capture spheres = {overlap:.2e}")
print(f"Field scale kT/(e*rc) = {field_scale:.3f} MV/cm")
print(f"Junction peak field at {V_bi} V = {field_junction:.3f} MV/cm")
print("tests ok")
```

Printed output:

```
Largest relative error of R, ODE against formula: 4.7e-08
Transient test, a=D=rc=1: R = 1.5820, t = 3.183e+05
  uniform start: excess 5.815e-04, law 5.820e-04
  Boltzmann start: excess 1.583e-03, law 1.582e-03
rc/a =  0.1: R/a attract 1.0508, repel 9.508e-01
rc/a =  1.0: R/a attract 1.5820, repel 5.820e-01
rc/a =  3.0: R/a attract 3.1572, repel 1.572e-01
rc/a = 10.0: R/a attract 10.0005, repel 4.540e-04
Inputs: T = 450 K, eps_r = 9.8, a = 0.3 nm, hop = 0.3 nm
Inputs: Mg density 1e+16 cm^-3, heavy layer 1e+19 cm^-3
Inputs: D prefactor 1e-03 cm^2/s, migration 0.7 eV
Inputs: acceptor level 0.2 eV, hole mass 1.5 m_e
Inputs: H binding 0.7 eV, H site density 4.4e+22 cm^-3
Thermal energy kT = 0.03878 eV
Onsager radius rc = 3.7891 nm
rc/a = 12.630, exp(-rc/a) = 3.271e-06
Debye capture radius R = 3.7891 nm, R/a = 12.63
  R for a = 0.2 nm: 3.7891 nm
  R for a = 0.6 nm: 3.7960 nm
  R for a = 1.0 nm: 3.8768 nm
c/c_inf at r = 0.35 nm: 0.8354
c/c_inf at r = 0.60 nm: 0.998195
Half of the resistance lies beyond r = 5.467 nm
Diffusion coefficient D = 1.447e-11 cm^2/s
Mobility = 3.730e-10 cm^2/Vs
Rate coefficient k = 6.888e-17 cm^3/s
Langevin value e*mobility/eps = 6.888e-17 cm^3/s
Valence-band density of states = 8.47e+19 cm^-3
Ionized Mg = holes = 9.292e+15 cm^-3 (92.9%)
Capture time = 1.562 s
Screening length, light layer = 47.5 nm
  screened R = 3.532 nm, change -6.8%
Heavy layer: holes 1.04e+18 cm^-3, length 4.48 nm
  hole-screened R = 2.370 nm, change -37.5%
Anisotropy inputs: eps_perp = 9.5, eps_par = 10.4
  potential permittivity: axis 9.5, plane 9.94
  bounds on R: 3.736 to 3.909 nm
Hopping network R = 3.8024 nm, +0.35%
Local slope times hop length equals kT at r = 1.066 nm
  resistance share inside that radius = 2.86%
Extra contact barrier that halves the rate = 0.391 eV
Release rate / capture rate = 0.069
Settling time R^2/D = 9.93e-03 s
Volume fraction of capture spheres = 2.12e-03
Field scale kT/(e*rc) = 0.102 MV/cm
Junction peak field at 3.0 V = 0.105 MV/cm
tests ok
```
